# Bardeen's matrix element for tunnelling, by question and answer

**Q.** Tunnelling rates are supposed to follow from the golden rule. I see no perturbation. One electron moves in one potential, with an electrode on each side of a barrier. What is small?

**A.** The small thing is a wave function. Let $H=T+V$, with $T=-c\nabla^2$, $c=\hbar^2/2m$ and $V$ local and real. Space consists of a left electrode, a barrier region $B$ and a right electrode. Define $V_L=V$ in the left electrode and in $B$, and continue it to the right as barrier, so that the right electrode is filled in. Define $V_R$ as the mirror construction. Take eigenstates

$$(T+V_L)\psi=E_\mu\psi,\qquad (T+V_R)\chi_\nu=E_\nu\chi_\nu ,$$

with $E_\mu$ below the barrier. The index $\nu$ runs over the whole spectrum of $T+V_R$, states above the barrier included, but only states near $E_\mu$ will enter the rate. If the decay constant is $\kappa$ and the width $d$, each state below the barrier is reduced by $e^{-\kappa d}$ at the far side. The small parameter is $\varepsilon=e^{-2\kappa d}$.

Start the electron in $\psi$ and write $\Psi=\psi e^{-iE_\mu t/\hbar}+\phi$ with $\phi(0)=0$. Since $H\psi=E_\mu\psi+(V-V_L)\psi$, the equation $i\hbar\dot\Psi=H\Psi$ becomes

$$i\hbar\dot\phi=H\phi+(V-V_L)\psi\,e^{-iE_\mu t/\hbar}.$$

Expand $\phi=\sum_\nu c_\nu\chi_\nu e^{-iE_\nu t/\hbar}$, use $H=T+V_R+(V-V_R)$ and project on $\chi_\nu$. With $\omega=(E_\nu-E_\mu)/\hbar$,

$$i\hbar\dot c_\nu=M_{\nu\mu}e^{i\omega t}+\langle\chi_\nu|V-V_R|\phi\rangle e^{iE_\nu t/\hbar},\qquad M_{\nu\mu}=\langle\chi_\nu|V-V_L|\psi\rangle .$$

**Q.** The states $\psi$ and $\chi_\nu$ belong to different Hamiltonians and are not orthogonal. And $V-V_R$ is as deep as an electrode. How can the last term be dropped?

**A.** The equation is exact as it stands. It needed only that the $\chi_\nu$ are complete and orthonormal among themselves. For the last term, count barrier crossings for the states $\chi_\nu$ near $E_\mu$, which lie below the barrier. In $M$ the state $\chi_\nu$ is of order one where $V-V_L$ acts and $\psi$ is of order $\varepsilon^{1/2}$, so $M\sim\varepsilon^{1/2}$. The potential $V-V_R$ acts only in the left electrode. There $\chi_\nu$ is of order $\varepsilon^{1/2}$, while $\phi$, made on the right by a source of order $\varepsilon^{1/2}$, has crossed back and is of order $\varepsilon$. The term is of order $\varepsilon^{3/2}$, smaller than $M$ by $\varepsilon$. This is an estimate of order, with two provisos. The barrier must hold no level near $E_\mu$, which would enhance the crossing. Also, $\phi$ on the left contains the slow change of the initial state, about $-(\tfrac12\Gamma+i\delta/\hbar)t\,\psi$ with a decay rate $\Gamma$ and a level shift $\delta$, both of order $\varepsilon$, so we need $\Gamma t\ll1$ and $|\delta|t/\hbar\ll1$. The estimate concerns the part of $\phi$ near $E_\mu$. The sudden start also excites higher energies, which cross with less damping and can exceed the estimate, but they drive $c_\nu$ near $E_\mu$ off resonance and add only a bounded amount.

Without the term, integration gives $c_\nu=M(1-e^{i\omega t})/\hbar\omega$, so $|c_\nu|^2=|M|^2\,4\sin^2(\omega t/2)/\hbar^2\omega^2$. Replace the sum over $\nu$ by $\int\rho_R\,\hbar\,d\omega$, with $\rho_R$ the density of right states. This requires a right electrode so long that its level spacing is small against $\hbar/t$. Once $\hbar/t$ is small against the energy scale on which $|M|^2\rho_R$ varies, that factor leaves the integral, and $\int 4\sin^2(\omega t/2)\,\omega^{-2}d\omega=2\pi t$ gives

$$\Gamma=\frac{d}{dt}\sum_\nu|c_\nu|^2=\frac{2\pi}{\hbar}|M|^2\rho_R\Big|_{E_\nu=E_\mu}.$$

The probability on the right also contains $|\psi|^2$ and a cross term of $\psi$ with $\phi$, but both are confined to the tail of $\psi$ and stay bounded, so they do not add to the linear growth.

**Q.** That $M$ is a volume integral over the whole right electrode. How does it become something evaluated in the barrier?

**A.** Draw a surface $\Sigma$ inside $B$, with unit normal $\mathbf n$ pointing from left to right, and call $\Omega_R$ everything on its right. Outside $\Omega_R$ we have $V=V_L$, so the integrand vanishes. Inside $\Omega_R$ we have $V=V_R$. The eigenvalue equations give $V_L\psi=E_\mu\psi+c\nabla^2\psi$ and, because $V_R$ is real, $V_R\chi^*=E_\nu\chi^*+c\nabla^2\chi^*$. Multiply the second by $\psi$, the first by $\chi^*$, and subtract:

$$\chi^*(V_R-V_L)\psi=(E_\nu-E_\mu)\chi^*\psi-c\,(\chi^*\nabla^2\psi-\psi\nabla^2\chi^*).$$

The bracket equals $\nabla\cdot(\chi^*\nabla\psi-\psi\nabla\chi^*)$, because the two terms $\nabla\chi^*\cdot\nabla\psi$ cancel. This vector is continuous across finite steps of the potentials, so Gauss's theorem applies. The far boundary of $\Omega_R$ contributes nothing, since $\psi$ and its gradient have decayed there. On $\Sigma$ the outward normal is $-\mathbf n$, and this sign cancels the sign before $c$:

$$M=M_\Sigma+(E_\nu-E_\mu)\int_{\Omega_R}\chi^*\psi\,d^3r,\qquad M_\Sigma=c\int_\Sigma(\chi^*\nabla\psi-\psi\nabla\chi^*)\cdot\mathbf n\,dS .$$

The golden rule needs only $E_\nu=E_\mu$, where $M=M_\Sigma$. The probability-current operator $\{\mathbf p,\delta(\mathbf r-\hat{\mathbf r})\}/2m$ has the matrix element

$$\mathbf J_{\nu\mu}=\frac{\hbar}{2mi}(\chi^*\nabla\psi-\psi\nabla\chi^*),$$

the transition current, and $i\hbar\cdot\hbar/2mi=c$. Hence $M_\Sigma=i\hbar\int_\Sigma\mathbf J_{\nu\mu}\cdot\mathbf n\,dS$. For the reverse transition the states change places and $\mathbf n$ flips, which gives $c\int(\chi\nabla\psi^*-\psi^*\nabla\chi)\cdot\mathbf n\,dS=M_\Sigma^*$. Forward and backward rates at equal energy share one $|M|^2$.

**Q.** The surface was your free choice. Is $M_\Sigma$ always independent of it?

**A.** No. Inside $B$, $V_L=V_R$, so the left side of the subtracted identity is zero and

$$i\hbar\,\nabla\cdot\mathbf J_{\nu\mu}=(E_\nu-E_\mu)\,\chi^*\psi .$$

Take $\Sigma_2$ to the right of $\Sigma_1$ with the volume $D$ between them inside $B$. The outward normal of $D$ is $\mathbf n$ on $\Sigma_2$ and $-\mathbf n$ on $\Sigma_1$, so

$$M_{\Sigma_2}-M_{\Sigma_1}=(E_\nu-E_\mu)\int_D\chi^*\psi\,d^3r .$$

The surface integral is invariant when the energies are equal and the surface stays in $B$. At unequal energies $M_\Sigma$ drifts, the overlap over $\Omega_R$ loses exactly $\int_D\chi^*\psi$, and only $M$, the surface term plus $E_\nu-E_\mu$ times the overlap, is independent of the surface. If $D$ reaches into an electrode, $V_L\neq V_R$ there and the divergence does not vanish even at equal energies.

**Q.** Is this freedom good for anything in three dimensions?

**A.** Take a flat vacuum barrier and a tip state with the tail $\chi=Ce^{-\kappa\rho}/\rho$, $\rho=|\mathbf r-\mathbf r_0|$. It obeys $\nabla^2\chi=\rho^{-1}\partial_\rho^2(\rho\chi)=\kappa^2\chi$ for $\rho>0$. Only the states and their normal derivatives on $\Sigma$ enter $M_\Sigma$, so this form may be continued into the tip body, where $\psi$ also obeys $\nabla^2\psi=\kappa^2\psi$. On the tip side of $\Sigma$ the divergence then vanishes everywhere but at $\mathbf r_0$, and $\Sigma$ can shrink to a sphere of radius $a$ about it, with $\mathbf n=-\hat{\boldsymbol\rho}$ pointing into the tip side. The term $\chi^*\nabla\psi$ contributes $O(a^{-1})\cdot4\pi a^2\to0$. The other is $+\psi\,\partial_\rho\chi^*=-\psi C^*(\kappa/a+1/a^2)e^{-\kappa a}$, and the area $4\pi a^2$ leaves

$$M=-4\pi c\,C^*\psi(\mathbf r_0).$$

This is the Tersoff–Hamann matrix element for an s-wave tip. In the numerical check the sample state is $e^{-\kappa z}+e^{iGx-\kappa_Gz}$, $\kappa_G^2=\kappa^2+G^2$, in nm$^{-3/2}$, with period 0.5 nm, $\kappa=10.2463$ nm⁻¹, $C=e^{0.7i}$ nm$^{-1/2}$ and the tip at $x=0.07$ nm, height 0.5 nm. Two planes, a bumped sheet and an off-centre sphere all return $-2.3234+1.8116\,i$ meV, within $10^{-7}$ relative to the formula. With the tip state 0.5 eV higher, the two planes differ by $0.3779-0.3046\,i$ meV, equal to 0.5 eV times the overlap in the slab between them.

**Q.** I want a case with an exact answer. What does the method give for a rectangular barrier?

**A.** In a planar junction of area $\mathcal A$ both states carry $e^{i\mathbf k_\parallel\cdot\mathbf r}/\sqrt{\mathcal A}$. The integral over a plane gives $\delta_{\mathbf k_\parallel\mathbf k'_\parallel}$, and a one-dimensional problem remains with $E$ lowered by $ck_\parallel^2$. Let $V=0$ for $x<0$, $V_0$ for $0<x<d$ and $U_R$ for $x>d$, with $ck^2=E$, $cq^2=E-U_R$, $c\kappa^2=V_0-E$. Continue $V_L$ and $V_R$ at height $V_0$, and define $\tan\theta_k=k/\kappa$, $\tan\theta_q=q/\kappa$.

With a wall at $x=-L_L$, $\psi=A\sin k(x+L_L)$ for $x<0$ and $C_Le^{-\kappa x}$ beyond, $C_L>0$. The logarithmic derivative at zero gives $k\cot kL_L=-\kappa$, that is $kL_L+\theta_k=n\pi$, and $C_L^2=A^2\sin^2\theta_k$. Using $\sin2kL_L=-\sin2\theta_k=-2k\kappa/(k^2+\kappa^2)$ and $\sin^2\theta_k=k^2/(k^2+\kappa^2)$, normalisation reads

$$\frac1{A^2}=\frac{L_L}2-\frac{\sin2kL_L}{4k}+\frac{\sin^2\theta_k}{2\kappa}=\frac{L_L}2+\frac{\kappa^2+k^2}{2\kappa(k^2+\kappa^2)}=\frac{L_L+1/\kappa}{2}.$$

So $C_L^2=2\sin^2\theta_k/(L_L+1/\kappa)$. The right state is $\chi=C_Re^{\kappa(x-d)}$ in the barrier, with $q$ and $L_R$ in the same formula. Since $\psi'=-\kappa\psi$ and $\chi'=\kappa\chi$,

$$M=c(\chi\psi'-\psi\chi')=-2c\kappa\,\chi\psi=-2c\kappa\,C_LC_R\,e^{-\kappa d},$$

and $x$ has dropped out. For the density of states differentiate $qL_R+\theta_q=n\pi$. The sum $q^2+\kappa^2=(V_0-U_R)/c$ is constant, so $\sin\theta_q=q/\sqrt{q^2+\kappa^2}$ gives $\cos\theta_q\,d\theta_q=dq/\sqrt{q^2+\kappa^2}$, or $d\theta_q/dq=1/\kappa$. With $dq/dE=1/2cq$,

$$\rho_R=\frac{L_R+1/\kappa}{2\pi cq},\qquad\rho_L=\frac{L_L+1/\kappa}{2\pi ck}.$$

**Q.** That is a rate out of a box. The exact theory has a transmission probability. How do you compare them?

**A.** Divide by the rate at which the electron meets the barrier. A round trip in the left box adds the phase $2(kL_L+\theta_k)$, so a wave packet takes the time $\hbar\,d/dE$ of it, which is $2\pi\hbar\rho_L=2(L_L+1/\kappa)/v$ with $v=2ck/\hbar$. The transmission is the rate times this time:

$$T_B=4\pi^2|M|^2\rho_L\rho_R=4\pi^2\cdot4c^2\kappa^2\varepsilon\cdot\frac{4\sin^2\theta_k\sin^2\theta_q}{4\pi^2c^2kq}=\frac{16kq\kappa^2}{P}\,\varepsilon ,$$

with $P=(k^2+\kappa^2)(q^2+\kappa^2)$. The box lengths cancelled between $C^2$ and $\rho$, and $\sin^2\theta_k\sin^2\theta_q=k^2q^2/P$ was inserted. For independent electrons with Fermi functions $f_L,f_R$, the net occupation factor is $f_L(1-f_R)-f_R(1-f_L)=f_L-f_R$. With two spins, the net electron flow times $e$ is

$$I=2e\,\frac{2\pi}{\hbar}\int|M|^2\rho_L\rho_R(f_L-f_R)\,dE=\frac{2e}{h}\int T_B\,(f_L-f_R)\,dE .$$

At small bias and low temperature one channel has conductance $(2e^2/h)T_B$.

**Q.** Now the exact result, please.

**A.** Write $e^{ikx}+re^{-ikx}$, then $ae^{-\kappa x}+be^{\kappa x}$, then $te^{iq(x-d)}$, and set $s=e^{\kappa d}$. At $x=d$, $a/s+bs=t$ and $\kappa(bs-a/s)=iqt$, whose sum and difference give $bs=t(\kappa+iq)/2\kappa$ and $a/s=t(\kappa-iq)/2\kappa$. At $x=0$, $1+r=a+b$ and $ik(1-r)=\kappa(b-a)$. Adding $ik$ times the first to the second removes $r$: $-2ik=a(\kappa-ik)-b(\kappa+ik)$. Insert $a$ and $b$, factor out $s(\kappa-ik)(\kappa-iq)$, and use $(\kappa+ik)/(\kappa-ik)=e^{2i\theta_k}$. With $\Theta=\theta_k+\theta_q$,

$$t=\frac{-4ik\kappa\,e^{-\kappa d}}{(\kappa-ik)(\kappa-iq)}\,\frac{1}{1-\varepsilon e^{2i\Theta}} .$$

The ratio of fluxes is $T=(q/k)|t|^2$, and the first factor supplies $16kq\kappa^2\varepsilon/P$:

$$T=\frac{T_B}{|1-\varepsilon e^{2i\Theta}|^2}=\frac{T_B}{1-2\varepsilon\cos2\Theta+\varepsilon^2}.$$

The denominator equals $(1-\varepsilon)^2+4\varepsilon\sin^2\Theta=4\varepsilon(\sinh^2\kappa d+\sin^2\Theta)$, and the addition theorem gives $\sin\Theta=\kappa(k+q)/\sqrt P$, so equivalently $T=4kq\kappa^2/[\kappa^2(k+q)^2+P\sinh^2\kappa d]$.

The last factor of $t$ is the series $\sum_n(\varepsilon e^{2i\Theta})^n$. Each term is one more round trip of the evanescent wave, reflected with $e^{2i\theta_q}$ and $e^{2i\theta_k}$ at the edges and damped by $\varepsilon$. Bardeen's result is the term $n=0$, and the first correction, a triple crossing, has the same relative order $\varepsilon$ as the term dropped earlier. For an opaque barrier

$$T/T_B=1+2\varepsilon\cos2\Theta+O(\varepsilon^2),$$

and for any width $(1+\varepsilon)^{-2}\le T/T_B\le(1-\varepsilon)^{-2}$, because $1-\varepsilon\le|1-\varepsilon e^{2i\Theta}|\le1+\varepsilon$.

**Q.** Show me numbers.

**A.** Take model parameters $E=5$ eV, $V_0=9$ eV, $U_R=-2$ eV, $d=0.5$ nm, with $c=0.038100$ eV nm². Then $k=11.4558$, $q=13.5546$, $\kappa=10.2463$ nm⁻¹, $\kappa d=5.1232$ and $\varepsilon=3.5487\times10^{-5}$. Boxes with $L_L=2.1205$ nm and $L_R=2.7131$ nm each have a level at 5 eV, with $C_L=0.70777$ and $C_R=0.67291$ nm$^{-1/2}$. Thus

$$M=-2(0.038100)(10.2463)(0.70777)(0.67291)\sqrt{3.5487\times10^{-5}}\ \text{eV}=-2.215\ \text{meV}.$$

Quadrature of the volume integral and the surface term at $x=0.1$, 0.25 and 0.4 nm all give this. For a right state at 5.5 eV, with $\kappa_\nu=9.5846$ nm⁻¹, the surface term is $-c(\kappa+\kappa_\nu)\chi\psi\propto e^{(\kappa_\nu-\kappa)x}$. It runs $-2.938$, $-2.660$, $-2.409$ meV, the ratio of last to first being $e^{(9.5846-10.2463)(0.3)}=0.820$, while the volume integral is $-2.157$ meV and is recovered at each position once the overlap term is added.

The product $|M|^2\rho_R$ does not depend on $L_R$, so the short right box serves to calculate the rate into a long right electrode. With $\rho_R=0.86622$ eV⁻¹ and $\hbar=0.658212$ eV fs,

$$\Gamma=\frac{2\pi}{0.658212}(2.21517\times10^{-3})^2(0.86622)\ \text{fs}^{-1}=4.0575\times10^{-5}\ \text{fs}^{-1}.$$

Dividing by the attempt rate 0.29895 fs⁻¹ gives $T_B=1.3572\times10^{-4}$. One channel conducts $77.481\ \mu\text{S}\times1.3572\times10^{-4}=10.5$ nS, a resistance of 95 MΩ, and $T_B$ falls by a factor 7.76 per 0.1 nm. Here $\cos2\Theta=-0.9258$, so $T_B$ lies above $T$.

| $d$ (nm) | $T$ | $T_B$ | $T/T_B-1$ | $2\varepsilon\cos2\Theta$ |
|---|---|---|---|---|
| 0.1 | 0.3926 | 0.4927 | $-0.203$ | $-0.239$ |
| 0.2 | 0.06157 | 0.06348 | $-0.0301$ | $-0.0307$ |
| 0.3 | $8.145\times10^{-3}$ | $8.178\times10^{-3}$ | $-3.95\times10^{-3}$ | $-3.96\times10^{-3}$ |
| 0.5 | $1.3571\times10^{-4}$ | $1.3572\times10^{-4}$ | $-6.57\times10^{-5}$ | $-6.57\times10^{-5}$ |

The column $T$ comes from integrating the Schrödinger equation across the barrier, and the program tests it against both closed forms and the summed series.

**Q.** The step from $\Gamma$ to $T_B$ used a semiclassical clock. Is $M$ or $\Gamma$ checked on its own?

**A.** In three ways. In the closed two-box system the degenerate pair mixes. In the basis $\psi,\chi$ the operator $H-E$ has off-diagonal elements $M$, $M^*$ and diagonal elements of order $\varepsilon$, and the overlap is of order $\varepsilon^{1/2}$ times a factor that grows at most linearly with $d$. The secular equation then gives a splitting $2|M|$, with relative corrections of order $\varepsilon$ times a factor that grows at most as $d^2$. The exact roots are split by 4.43034 meV against $2|M|=4.43033$ meV. With the right side open, the exact resonance pole at $\operatorname{Im}E=-\hbar\Gamma/2$ gives $4.05754\times10^{-5}$ fs⁻¹ against $4.05748\times10^{-5}$. Both are tested to $10\varepsilon$ relative to the Bardeen value. Finally, the left state evolved under the full $H$ on a 0.005 nm grid decays at $4.000\times10^{-5}$ fs⁻¹, against $4.006\times10^{-5}$ from the golden rule for that slightly longer box, at 4.9909 eV. The test allows 1%, and the remainder is grid error.

**Q.** You filled in the electrodes at height $V_0$. Another continuation gives other states. Does the answer change?

**A.** At equal energies, and for continuations that stay above $E$ everywhere, only at the order already neglected. At unequal energies $M$ itself depends on the continuation. In a flat barrier a different continuation of this kind reflects the tail, so $\psi\propto e^{-\kappa x}+r_1\varepsilon e^{\kappa x}$ and $\chi\propto e^{\kappa x}+r_2e^{-\kappa x}$ with real $|r_{1,2}|<1$. The Wronskian $\chi\psi'-\psi\chi'$ becomes $-2\kappa(1-r_1r_2\varepsilon)$, and each added term is of relative size $\varepsilon$ at the state's own electrode, where the normalisation is fixed. For any barrier shape, let $W$ be the Wronskian of states of unit amplitude in the electrodes. In long boxes $A^2=2/L$ and $\rho_L=L_L/2\pi ck$, so $M=2cW/\sqrt{L_LL_R}$ and $T_B=4\pi^2M^2\rho_L\rho_R=4W^2/kq$. For a barrier tilted from 9 to 8 eV over 0.5 nm the role of $\varepsilon$ passes to $e^{-2S}=6.9\times10^{-5}$, $S=\int_0^d\kappa\,dx$. The integrated $T$ is $2.53804\times10^{-4}$, and $T_B$ is $2.53834\times10^{-4}$ for flat continuations and $2.53836\times10^{-4}$ for continuations at 12 eV.

**Q.** Where does it break down?

**A.** Where $\varepsilon$ is not small, which means thin barriers or energies near the top, $\kappa\to0$. Since $\sin2\theta_k=2k\kappa/(k^2+\kappa^2)$, the prefactor is $16kq\kappa^2/P=4\sin2\theta_k\sin2\theta_q$, which is bounded by 4 and not by 1. In this model $T_B\to3.82$ as $d\to0$, where the exact value is $4kq/(k+q)^2=0.993$, and $T_B$ exceeds one below $d=0.0655$ nm. The omitted round trips restore $T\le1$. At fixed width and $\kappa\to0$ the failure is the opposite one: $T_B$ goes to zero while $T$ stays finite. The exact $T$ is within 1% of $T_B$ from $d=0.254$ nm, or $\kappa d=2.6$, upward. The linear growth holds only for times short against the lifetime $1/\Gamma$, here $2.46\times10^4$ fs, and against the return time $2\pi\hbar\rho_R$ of the right electrode. At a level inside the barrier the counting of crossings fails at any width, but the affected energy window narrows as the barrier widens, and at a fixed distance from the level the method recovers.

## What the check program prints

The program is published apart. Its output:

```
c = 0.038100 eV nm^2, hbar = 0.658212 eV fs
E = 5.0 eV, V0 = 9.0 eV, VR = -2.0 eV, d = 0.5 nm
k = 11.4558, q = 13.5546, kappa = 10.2463 1/nm, P = 68200.8 nm^-4
theta_k = 0.8411, theta_q = 0.9235 rad, cos 2Theta = -0.9258
kappa d = 5.1232, eps = 3.5487e-05
E_nu = 5.0 eV: kappa_nu = 10.2463 1/nm, M volume = -2.21517 meV
  M surface at x = 0.1, 0.25, 0.4 nm: -2.21517, -2.21517, -2.21517 meV
E_nu = 5.5 eV: kappa_nu = 9.5846 1/nm, M volume = -2.15669 meV
  M surface at x = 0.1, 0.25, 0.4 nm: -2.93802, -2.66038, -2.40898 meV
  ratio M_S(0.4)/M_S(0.1) = 0.81994
L_L = 2.1205 nm (n=8), L_R = 2.7131 nm (n=12)
C_L = 0.70777, C_R = 0.67291 nm^-1/2
tilted grid: E_mu = 5.5713, E_nu = 5.7796 eV, M_S(0.4)/M_S(0.1) = 0.9091
exact doublet splitting = 4.43034 meV, 2|M| = 4.43033 meV
rho_L = 0.80882, rho_R = 0.86622 1/eV
v = 1.32621 nm/fs, attempt rate = 0.29895 1/fs
Gamma golden rule = 4.05748e-05, from pole = 4.05754e-05 1/fs, lifetime = 24646 fs
evolution: L_L = 2.1225 nm, E = 4.9909 eV, grid 0.005 nm, step 0.02 fs
  Gamma evolved = 4.0004e-05, golden rule = 4.0062e-05 1/fs
L_R = 59.998 nm: 1/spacing = 18.581, rho formula = 18.571 1/eV
d (nm), eps, T exact, T_B, T/T_B-1, 2 eps cos2Theta
0.1  1.2883e-01  3.92554e-01  4.92712e-01  -2.0328e-01  -2.3855e-01
0.2  1.6597e-02  6.15668e-02  6.34758e-02  -3.0075e-02  -3.0732e-02
0.3  2.1382e-03  8.14526e-03  8.17754e-03  -3.9481e-03  -3.9592e-03
0.5  3.5487e-05  1.35714e-04  1.35723e-04  -6.5708e-05  -6.5711e-05
1.0  1.2594e-09  4.81644e-09  4.81644e-09  -2.3319e-09  -2.3319e-09
T_B(d->0) = 3.8245, T exact(d->0) = 0.9930
T_B = 1 at d = 0.0655 nm; 1% error at d = 0.2544 nm (kappa d = 2.607)
drop of T_B per 0.1 nm = factor 7.762
2e^2/h = 77.4809 uS; one channel: G = 10.5159 nS, R = 95.094 MOhm
tilted 9->8 eV, d = 0.3 nm: exp(-2S) = 3.196e-03, T = 1.16652e-02
  T_B = 1.17302e-02 (flat continuation), 1.17340e-02 (12 eV continuation)
tilted 9->8 eV, d = 0.5 nm: exp(-2S) = 6.935e-05, T = 2.53804e-04
  T_B = 2.53834e-04 (flat continuation), 2.53836e-04 (12 eV continuation)
3D: period 0.5 nm, G = 12.5664, kappa_G = 16.2142 1/nm, tip at x = 0.07, z = 0.5 nm
  |C| = 1.0 nm^-1/2, arg C = 0.7 rad, psi amplitudes 1.0 nm^-3/2
  -4 pi c C* psi(r0) = -2.323406+1.811610j meV
  plane z=0.1 nm: -2.323406+1.811610j meV
  plane z=0.3 nm: -2.323406+1.811610j meV
  bumped sheet: -2.323406+1.811610j meV
  off-centre sphere: -2.323406+1.811610j meV
  off shell by 0.5 eV: plane difference = 0.377882-0.304632j meV
  0.5 eV x slab overlap = 0.377882-0.304632j meV
every check passed
```
